\section{Model, units and conventions}

A model oxide switching layer is represented by one half-filled band of the Hubbard model on a hypercubic lattice. Two questions are treated: how high is the spectral function at the Fermi level, and how wide is the peak that carries this height? The answers depend on different energy ratios.

Let $d$ be the lattice dimension and $t$ the nearest-neighbour hopping. Each direction adds $2t^2$ to the mean square band energy. With $2dt^2=\sigma^2$ held fixed as $d\to\infty$, the density of states per site and spin is
\begin{equation}
\rho_0(\varepsilon)=\frac{1}{\sigma\sqrt{2\pi}}\,e^{-\varepsilon^2/2\sigma^2},\qquad M_2=\int\varepsilon^2\rho_0\,d\varepsilon=\sigma^2 .
\end{equation}
In this limit the self-energy $\Sigma(\omega)$ is local. The state is taken as paramagnetic, at temperature $T=0$ unless a damping is introduced. Energies $\omega$ are measured from the Fermi level, $\hbar=1$, and functions are retarded. The chemical potential is $U/2$, and $\tilde\Sigma=\Sigma-U/2$. The spectral function per spin is $A(\omega)=-\mathrm{Im}\,G(\omega)/\pi$.

The clean model at $T=0$ has two energies, $\sigma$ and $U$. Dimensional analysis therefore gives
\begin{equation}
Z=f\!\left(\frac{U}{\sigma}\right),\qquad \sigma A(\omega)=g\!\left(\frac{\omega}{\sigma},\frac{U}{\sigma}\right).
\end{equation}
For numbers, the assumed band parameter is $\sigma=$ 0.5 eV.

\section{Why the height is pinned}

The local Green function is
\begin{equation}
G(\omega)=\int\frac{\rho_0(\varepsilon)\,d\varepsilon}{\omega-\tilde\Sigma(\omega)-\varepsilon}.
\end{equation}
Where $\mathrm{Im}\,\tilde\Sigma$ vanishes, this gives $A(\omega)=\rho_0(\omega-\mathrm{Re}\,\tilde\Sigma(\omega))$. In a Fermi liquid at $T=0$ the imaginary part vanishes at $\omega=0$. Particle-hole symmetry makes $\mathrm{Re}\,\tilde\Sigma$ odd, so it vanishes there too. Hence
\begin{equation}
A(0)=\rho_0(0)=\frac{1}{\sigma\sqrt{2\pi}},
\end{equation}
which is 0.798 states per eV, site and spin. The Fermi surface stays at $\varepsilon_{\mathbf k}=0$.

Interactions enter through the slope of the self-energy. With
\begin{equation}
Z=\left[1-\left.\frac{d\,\mathrm{Re}\,\tilde\Sigma}{d\omega}\right|_{0}\right]^{-1},
\end{equation}
the quasiparticle energy is $Z\varepsilon_{\mathbf k}$. Its velocity is reduced by $Z$, so $m^*/m=1/Z$. To linear order in $\tilde\Sigma$, the peak is $A(\omega)=\rho_0(\omega/Z)$: its height is fixed, its standard deviation is $Z\sigma$ and its area is $Z$.

\section{Two estimates of the threshold}

\subsection{Gutzwiller approximation}

Let $\nu$ be the double occupancy per site and $e_0$ the uncorrelated band energy per site, both spins included. For the Gaussian band,
\begin{equation}
e_0=2\int_{-\infty}^{0}\varepsilon\rho_0\,d\varepsilon=-\sigma\sqrt{2/\pi}.
\end{equation}
The Gutzwiller approximation at half filling gives the energy
\begin{equation}
E(\nu)=-8\nu(1-2\nu)|e_0|+U\nu .
\end{equation}
Setting $dE/d\nu=0$ yields $\nu=(1-U/U_c)/4$ with $U_c=8|e_0|$. The band reduction factor, identified with $Z$, becomes
\begin{equation}
Z=8\nu(1-2\nu)=1-\left(\frac{U}{U_c}\right)^2,\qquad U_c=8\sigma\sqrt{2/\pi}.
\end{equation}

\subsection{Two-site dynamical mean-field theory}

Here the lattice is mapped to one interacting site coupled by $\lambda$ to one bath site at zero energy. With the interaction written as $U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)$, the two-electron ground state has energy $-2\sqrt{\lambda^2+(U/8)^2}$. The one-electron states have energies $\pm\sqrt{U^2/16+\lambda^2}$. The poles of the impurity Green function are therefore $\pm p_+$ and $\pm p_-$, where
\begin{equation}
p_\pm=\sqrt{\frac{U^2}{16}+4\lambda^2}\pm\sqrt{\frac{U^2}{16}+\lambda^2}.
\end{equation}
The total spectral weight is 1 and the second spectral moment is $\lambda^2+U^2/4$. These two conditions fix the pole weights:
\begin{equation}
G_{\rm imp}=\frac{\omega(\omega^2-9\lambda^2)}{(\omega^2-p_+^2)(\omega^2-p_-^2)} .
\end{equation}
Since $\tilde\Sigma=\omega-\lambda^2/\omega-G_{\rm imp}^{-1}$,
\begin{equation}
\tilde\Sigma(\omega)=\frac{U^2}{4}\,\frac{\omega}{\omega^2-9\lambda^2},\qquad
\frac1Z=1+\frac{U^2}{36\lambda^2}.
\end{equation}
The coupling is fixed by the coherent part of the lattice Green function. With $\omega-\tilde\Sigma=\omega/Z$, an expansion at large $\omega$ gives $G^{-1}=\omega/Z-ZM_2/\omega+\dots$. The bath function is then $ZM_2/\omega$, and matching it to $\lambda^2/\omega$ requires $\lambda^2=ZM_2$. Consequently
\begin{equation}
Z=1-\left(\frac{U}{U_c}\right)^2,\qquad U_c=6\sqrt{M_2}=6\sigma .
\end{equation}

The thresholds are 3.19 eV (Gutzwiller) and 3.00 eV (two-site). Their ratio is proportional to $|e_0|/\sqrt{M_2}$ and so measures band shape. It is 1.06 for the Gaussian. For a symmetric band $|e_0|$ is the mean of $|\varepsilon|$, which cannot exceed $\sqrt{M_2}$, so the ratio is bounded. On a Bethe lattice the half-width is $w=3\pi|e_0|/4=2\sqrt{M_2}$. The thresholds then become $32w/(3\pi)$ and $3w$. A Gaussian band has no edge, so its scale is $\sigma$ and not $w$.

\section{Small and large interaction}

\subsection{Weak coupling}

Put $x=U/U_c$. Both schemes give
\begin{equation}
\frac{m^*}{m}=\frac{1}{1-x^2}=1+x^2+O(x^4).
\end{equation}
The coefficient of $U^2$ can be checked by second-order perturbation theory with bare local propagators. For $E=\varepsilon_1+\varepsilon_2+\varepsilon_3$,
\begin{equation}
\tilde\Sigma^{(2)}(\omega)=U^2\!\!\int_{\varepsilon_i>0}\!\!\rho_0(\varepsilon_1)\rho_0(\varepsilon_2)\rho_0(\varepsilon_3)
\left[\frac1{\omega-E}+\frac1{\omega+E}\right]d^3\varepsilon .
\end{equation}
Its slope at zero is $-2U^2$ times the integral of $\rho_0\rho_0\rho_0/E^2$. In spherical coordinates the radial part is Gaussian. The remaining integral $J$ runs over the octant of positive directions $\mathbf n$, with integrand $(n_1+n_2+n_3)^{-2}$. Projection onto the triangle $\varepsilon_1+\varepsilon_2+\varepsilon_3=1$, with polar coordinates about its centre, gives
\begin{equation}
J=2\sqrt3\int_0^{\pi/3}\!\sqrt{\frac{1}{6\cos^2\varphi}+\frac13}\;d\varphi-\frac{2\pi}{3}
=\sqrt2\,\ln(1+\sqrt2)-\frac{\pi}{6}.
\end{equation}
Thus
\begin{equation}
Z=1-\kappa\frac{U^2}{\sigma^2}+\dots,\qquad \kappa=\frac{J}{2\pi}.
\end{equation}
The value is $\kappa=$ 0.115, against $\sigma^2/U_c^2=$ 0.0278 in the two-site scheme and 0.0245 in the Gutzwiller scheme. Both schemes therefore underestimate the initial mass enhancement, by factors of 4.14 and 4.69 respectively. The truncated series, in turn, reaches $Z=0$ at $U=\sigma/\sqrt\kappa=$ 1.47 eV, below both thresholds, and cannot be used as an interpolation up to them.

\subsection{Approach to the threshold}

With $\delta=1-x$,
\begin{equation}
Z=2\delta-\delta^2,\qquad \frac{m^*}{m}=\frac{1}{2\delta}\left(1+\frac{\delta}{2}+\dots\right).
\end{equation}
Relative to $1/(1-x^2)$, the weak-coupling form $1+x^2$ is low by $x^4$, and the threshold form $1/(2\delta)$ is low by $(1-x)/2$. The errors are equal at $x=$ 0.648, or $U=$ 1.94 eV in the two-site scheme. This is the crossover between the two mass laws. A second marker, $Z=1/2$, lies at $x=1/\sqrt2$.

\section{Small and large frequency}

Inserting $\lambda^2=Z\sigma^2$ and $U^2=U_c^2(1-Z)$ into the two-site self-energy gives, for $U<U_c$,
\begin{equation}
A(\omega)=\rho_0\!\left(\omega\,\frac{\omega^2-9\sigma^2}{\omega^2-9Z\sigma^2}\right).
\end{equation}
The argument vanishes at $\omega=0$ and $\omega=\pm3\sigma$, so the central peak and the two Hubbard bands share the height $\rho_0(0)$. The argument diverges at $|\omega|=3\sqrt Z\,\sigma$, where $A$ drops to zero. This energy separates the coherent and incoherent regions.

Inside the central peak, set $\omega=Z\sigma y$. The argument becomes
\begin{equation}
\sigma y\left[1+\frac{Z(1-Z)}{9}y^2+\dots\right].
\end{equation}
At fixed $y$ the correction disappears at both ends, $Z\to1$ and $Z\to0$. For $Z\to0$ it changes the central area to $Z(1-Z/3+\dots)$.

For $U>U_c$ the solution is $Z=\lambda=0$, and the argument is $\omega-U^2/(4\omega)$. It diverges as $\omega\to0$, hence $A(0)=0$. Near an upper Hubbard band, with $\omega=U/2+\eta$, it equals $2\eta(1-\eta/U+\dots)$. For $U\gg\sigma$ each band thus has standard deviation $\sigma/2$ and area $1/2$.

\section{Damping and energy resolution}

\subsection{Damping}

Suppose temperature or disorder produces $\tilde\Sigma(0)=-i\Gamma$, with $\Gamma>0$ treated as a parameter. Then
\begin{equation}
\frac{A(0)}{\rho_0(0)}=e^{\gamma^2/2}\,\mathrm{erfc}\!\left(\frac{\gamma}{\sqrt2}\right),\qquad \gamma=\frac{\Gamma}{\sigma}.
\end{equation}
The limits are
\begin{equation}
\frac{A(0)}{\rho_0(0)}=
\begin{cases}
1-\sqrt{2/\pi}\,\gamma+\dots, & \gamma\ll1,\\
\sqrt{2/\pi}\,\gamma^{-1}(1-\gamma^{-2}+\dots), & \gamma\gg1.
\end{cases}
\end{equation}
The leading asymptotes cross at $\gamma=\sqrt{2/\pi}$, and the height is halved at $\gamma=$ 1.09. For an assumed $\Gamma=$ 0.05 eV the ratio is 0.925. At given $\Gamma$ it does not contain $Z$: the quasiparticle half-width $Z\Gamma$ and the peak width $Z\sigma$ shrink together.

\subsection{Resolution}

Now set $\Gamma=0$ and convolve the linear-order peak $\rho_0(\omega/Z)$ with a normalised Gaussian of standard deviation $r$. Its height at $\omega=0$ becomes
\begin{equation}
\frac{H}{\rho_0(0)}=\frac{1}{\sqrt{1+(r/Z\sigma)^2}}\simeq
\begin{cases}
1-r^2/(2Z^2\sigma^2), & r\ll Z\sigma,\\
Z\sigma/r, & r\gg Z\sigma.
\end{cases}
\end{equation}
The crossover is $Z\sigma=r$, or $U=U_c\sqrt{1-r/\sigma}$ for $r<\sigma$. An assumed $r=$ 0.05 eV places it at 2.85 eV in the two-site scheme.

The table uses three assumed values of $U$. Its last three columns use the two-site $Z$.

\begin{center}
\begin{tabular}{cccccc}
\hline
$U$ (eV) & $Z$, two-site & $Z$, Gutzwiller & $m^*/m$ & $Z\sigma$ (meV) & $H/\rho_0(0)$\\
\hline
1 & 0.889 & 0.902 & 1.12 & 444 & 0.994\\
2.4 & 0.360 & 0.435 & 2.78 & 180 & 0.964\\
2.9 & 0.0656 & 0.174 & 15.3 & 32.8 & 0.548\\
\hline
\end{tabular}
\end{center}

In the last row the peak is narrower than the resolution, and the pinned height is no longer resolved. The order of limits matters. Taking $r\to0$ first and then $U\to U_c$ from below leaves $H=\rho_0(0)$. Taking $U\to U_c$ first at fixed $r$ gives $H\to0$. A reduced peak height in a broadened spectrum is therefore compatible with a pinned $A(0)$. To recover $Z$ from that height, both $r$ and $\sigma$ must be known.